# Thermopower of Three-Dimensional Mott Hopping with a Sloping Density of States: test program

```python
# Result under test: thermopower of three-dimensional Mott hopping,
#   S = -C (k/e) gamma k sqrt(T0 T),  C = 5/42 from counting bonds,
# for a density of states g = g0 (1 + gamma*eps), eps from the chemical potential.
# a: localization length, k T0 = beta/(g0 a^3), xi = (T0/T)^(1/4), W = k T xi.
# Scaled units: energy in W, length in a*xi/2; a bond is open if s + u < 1.
import numpy as np
from scipy import constants as const
from scipy.linalg import cho_factor, cho_solve
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree

k_eV = const.k / const.e
beta = 21.2                 # percolation constant, checked below by simulation
C_bond = 5 / 42
rng = np.random.default_rng(12345)


def hop_energy(x, y):
    return (abs(x) + abs(y) + abs(x - y)) / 2


# --- single hop: phonon absorption i -> j and emission j -> i, units k = T = 1
def rates(ei, ej, Ti, Tj):
    fi, fj = 1 / (np.exp(ei / Ti) + 1), 1 / (np.exp(ej / Tj) + 1)
    phonons = 1 / np.expm1((ej - ei) / ((Ti + Tj) / 2))
    return fi * (1 - fj) * phonons, fj * (1 - fi) * (phonons + 1)


for ei, ej in [(-6.0, 9.0), (6.0, 14.0), (-14.0, -6.0)]:
    assert abs(np.log(rates(ei, ej, 1, 1)[0]) + hop_energy(ei, ej)) < 0.05
step = 1e-5
drive_ratios = []
for ei, ej in [(1.3, 2.9), (-0.4, 2.0), (-3.0, -1.0)]:
    forward, backward = rates(ei, ej, 1 + step, 1 - step)
    drive = (forward - backward) / rates(ei, ej, 1, 1)[0]
    drive_ratios.append(drive / (2 * step * (ei + ej) / 2))
assert np.allclose(drive_ratios, 1, atol=1e-3)


# --- random sites in a periodic cube
def find_pairs(pos, box, reach):
    pairs = cKDTree(pos, boxsize=box).query_pairs(reach, output_type='ndarray')
    i, j = pairs[:, 0], pairs[:, 1]
    d = pos[j] - pos[i]
    wraps = np.rint(d / box).astype(int)
    d = d - box * wraps
    return i, j, d, wraps


def percolation_beta(box=8.0, e_max=1.15, samples=12):
    # A path winds around the cube when a site meets its copy in a double cover.
    n = int(round(beta / 8 * 2 * e_max * box**3))
    found = []
    for _ in range(samples):
        pos = rng.random((n, 3)) * box
        energy = e_max * (2 * rng.random(n) - 1)
        i, j, d, wraps = find_pairs(pos, box, e_max)
        eta = np.linalg.norm(d, axis=1) + hop_energy(energy[i], energy[j])
        for axis in range(3):
            low, high = 0.8, e_max
            parity = np.abs(wraps[:, axis]) % 2
            for _ in range(8):
                mid = (low + high) / 2
                m = eta < mid
                rows = np.concatenate([i[m], i[m] + n])
                cols = np.concatenate([j[m] + n * parity[m],
                                       j[m] + n * (1 - parity[m])])
                graph = coo_matrix((np.ones(len(rows)), (rows, cols)),
                                   shape=(2 * n, 2 * n))
                label = connected_components(graph, directed=False)[1]
                if np.any(label[:n] == label[n:]):
                    high = mid
                else:
                    low = mid
            found.append((low + high) / 2)
    return beta * np.mean(found)**4


beta_sim = percolation_beta()
# a small relative change in the threshold changes beta by four times as much
assert abs(beta_sim / beta - 1) < 0.20


# --- full resistor network: mean midpoint energy carried by the current
def network(pos, energy, box, xi, check=False):
    n = len(pos)
    i, j, d, _ = find_pairs(pos, box, 1.5)
    eta = np.linalg.norm(d, axis=1) + hop_energy(energy[i], energy[j])
    keep = eta < 1.5
    i, j, d = i[keep], j[keep], d[keep]
    G = np.exp(xi * (1 - eta[keep]))
    middle = (energy[i] + energy[j]) / 2
    A = np.zeros((n, n))
    A[i, j] = -G
    A[j, i] = -G
    # tiny leak to ground fixes the free constant of each isolated cluster
    A[np.arange(n), np.arange(n)] = (np.bincount(i, G, n)
                                     + np.bincount(j, G, n) + 1e-6)
    factor = cho_factor(A, lower=True, overwrite_a=True, check_finite=False)

    def bond_current(force):
        source = np.column_stack([np.bincount(j, G * f, n)
                                  - np.bincount(i, G * f, n) for f in force.T])
        phi = cho_solve(factor, source, check_finite=False)
        return G[:, None] * (phi[i] - phi[j] + force)

    current = bond_current(d)
    total = (current * d).sum(axis=0)
    heat = (current * d * middle[:, None]).sum(axis=0)
    if check:
        thermal = (bond_current(d * middle[:, None]) * d).sum(axis=0)
        assert np.allclose(thermal / total, heat / total, atol=1e-5)
    return np.mean(heat / total)


def tilted_energies(v, slope, e_max):
    # inverse cumulative distribution of a density proportional to 1+slope*x
    inside = 2 * e_max * v - e_max + slope * e_max**2 / 2
    return (-1 + np.sqrt(1 + 2 * slope * inside)) / slope


box, e_max, slope, xi_net, pair_count = 6.0, 1.25, 0.7, 12.0, 30
n_net = int(round(beta / 8 * 2 * e_max * box**3))
estimates = []
for sample in range(pair_count):
    pos, v = rng.random((n_net, 3)) * box, rng.random(n_net)
    # mirrored random numbers cancel the noise that a flat density would give
    both = [network(pos, tilted_energies(w, slope, e_max), box, xi_net,
                    sample == 0) for w in (v, 1 - v)]
    estimates.append(np.mean(both) / slope)
C_net = np.mean(estimates)
C_err = np.std(estimates, ddof=1) / np.sqrt(pair_count)
assert C_net > 3 * C_err
# bond counting is an estimate: only the order of magnitude is claimed
# C_net belongs to xi_net: C falls as xi grows, so a fixed C_net makes |S|
# too large at low T, where xi is well above xi_net
assert 1 / 3 < C_net / C_bond < 3

# --- bond integrals by a midpoint grid
m_grid = 400
x1 = -1 + (np.arange(m_grid) + 0.5) * 2 / m_grid
X, Y = np.meshgrid(x1, x1, indexing='ij')
weight = np.clip(1 - hop_energy(X, Y), 0, None)**3
cell = (2 / m_grid)**2
norm = weight.sum() * cell
sum_square = (weight * (X + Y)**2).sum() / weight.sum()
rms_difference = np.sqrt((weight * (X - Y)**2).sum() / weight.sum())
assert abs(norm - 3 / 10) < 1e-4
assert abs(sum_square - 5 / 21) < 1e-4

# --- worked example: rough values for deep defects in ion-damaged silicon
g0_cm = 5e19                # 1/(eV cm^3)
g0 = g0_cm * 1e-21          # 1/(eV nm^3)
a = 1.0                     # nm
gamma = 1.0                 # 1/eV
temps = np.array([50.0, 100.0, 200.0])
T0 = beta / (k_eV * g0 * a**3)
xi = (T0 / temps)**0.25
W = k_eV * temps * xi
mean_energy = C_bond * gamma * W**2
S_formula = -C_bond * k_eV * gamma * k_eV * np.sqrt(T0 * temps) * 1e6


def bonds_per_site(xi_try, T):
    # exponential density: same slope at eps = 0, all higher terms included
    # each bond is counted from both ends, which gives neighbours per site
    width = k_eV * T * xi_try
    product = np.exp(gamma * width * (X + Y))
    volume = 4 * np.pi / 3 * (a * xi_try / 2)**3 * weight
    bonds = g0**2 * width**2 * (product * volume).sum() * cell
    sites = g0 * width * np.exp(gamma * width * x1).sum() * 2 / m_grid
    average = width * (product * weight * (X + Y) / 2).sum() / (
        product * weight).sum()
    return bonds / sites, average


critical_bonds = np.pi * beta / 40
xi_num, S_num = [], []
for T in temps:
    root = brentq(lambda q: bonds_per_site(q, T)[0] - critical_bonds, 3, 60)
    xi_num.append(root)
    S_num.append(-bonds_per_site(root, T)[1] / T * 1e6)
xi_num, S_num = np.array(xi_num), np.array(S_num)
power_xi = np.polyfit(np.log(temps), np.log(xi_num), 1)[0]
power_S = np.polyfit(np.log(temps), np.log(-S_num), 1)[0]
assert abs(power_xi + 0.25) < 0.005
assert abs(power_S - 0.5) < 0.01
assert np.allclose(S_num, S_formula, rtol=0.02)

# --- sizes of neglected effects
eps_r = 11.7                # silicon, rough
phonon_meV = 64.0           # highest optical phonon of silicon, rough
band_distance = 0.55        # eV from the chemical potential to a band edge, rough
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r) * 1e9   # eV nm
gap = coulomb**1.5 * np.sqrt(g0)
reach_nm = a * xi / 2
field = k_eV * temps / reach_nm * 10      # V/nm to MV/cm
spin_offset = k_eV * np.log(2) * 1e6
assert np.all(gap < W) and np.all(gamma * W < 0.5)

print(f"beta used: {beta:.1f}; from percolation in finite cubes: {beta_sim:.1f}")
print(f"critical neighbours per site in the window: {critical_bonds:.3f}")
print(f"bond normalization: {norm:.5f} (3/10 = {3/10:.5f})")
print(f"mean (x+y)^2: {sum_square:.5f} (5/21 = {5/21:.5f})")
print(f"C from bond counting, 5/42: {C_bond:.4f}")
print(f"C from resistor networks: {C_net:.3f} +- {C_err:.3f} (standard error)")
print(f"networks: {2*pair_count} of {n_net} sites, xi = {xi_net:.0f}, "
      f"gamma*W = {slope:.1f}")
print(f"g0 = {g0_cm:.1e} 1/(eV cm^3), a = {a:.1f} nm, gamma = {gamma:.1f} 1/eV")
print(f"k T0 = {k_eV*T0:.1f} eV, T0 = {T0:.3e} K")
for q, T in enumerate(temps):
    print(f"T = {T:.0f} K: xi = {xi[q]:.2f}, W = {W[q]*1e3:.1f} meV, "
          f"gamma*W = {gamma*W[q]:.3f}")
    print(f"  mean transported energy = {mean_energy[q]*1e3:.3f} meV")
    print(f"  S, formula with 5/42 = {S_formula[q]:.2f} uV/K")
    print(f"  S, exponential density by quadrature = {S_num[q]:.2f} uV/K")
    print(f"  S, network C held fixed = {S_formula[q]*C_net/C_bond:.1f} uV/K")
    print(f"  longest hop a*xi/2 = {reach_nm[q]:.2f} nm, "
          f"field with e*F*r = kT: {field[q]:.3f} MV/cm")
    print(f"  rms hop energy difference = {rms_difference*W[q]*1e3:.1f} meV")
    print(f"  Coulomb gap / W = {gap/W[q]:.3f}")
    print(f"  exp(-xi) = {np.exp(-xi[q]):.1e}, band-edge factor = "
          f"{np.exp(-band_distance/(k_eV*T)):.1e}")
print(f"fitted power of T in xi: {power_xi:.4f}")
print(f"fitted power of T in S from bond counting: {power_S:.4f}")
print(f"Coulomb gap estimate: {gap*1e3:.2f} meV (eps_r = {eps_r:.1f})")
print(f"optical phonon energy, rough: {phonon_meV:.0f} meV")
print(f"band-edge distance, rough: {band_distance:.2f} eV")
print(f"possible spin offset (k/e) ln 2: {spin_offset:.1f} uV/K in magnitude")
print("OK")
```

Output:

```
beta used: 21.2; from percolation in finite cubes: 18.3
critical neighbours per site in the window: 1.665
bond normalization: 0.30000 (3/10 = 0.30000)
mean (x+y)^2: 0.23810 (5/21 = 0.23810)
C from bond counting, 5/42: 0.1190
C from resistor networks: 0.070 +- 0.002 (standard error)
networks: 60 of 1431 sites, xi = 12, gamma*W = 0.7
g0 = 5.0e+19 1/(eV cm^3), a = 1.0 nm, gamma = 1.0 1/eV
k T0 = 424.0 eV, T0 = 4.920e+06 K
T = 50 K: xi = 17.71, W = 76.3 meV, gamma*W = 0.076
  mean transported energy = 0.693 meV
  S, formula with 5/42 = -13.87 uV/K
  S, exponential density by quadrature = -13.87 uV/K
  S, network C held fixed = -8.2 uV/K
  longest hop a*xi/2 = 8.86 nm, field with e*F*r = kT: 0.005 MV/cm
  rms hop energy difference = 21.5 meV
  Coulomb gap / W = 0.127
  exp(-xi) = 2.0e-08, band-edge factor = 3.7e-56
T = 100 K: xi = 14.89, W = 128.3 meV, gamma*W = 0.128
  mean transported energy = 1.961 meV
  S, formula with 5/42 = -19.61 uV/K
  S, exponential density by quadrature = -19.62 uV/K
  S, network C held fixed = -11.6 uV/K
  longest hop a*xi/2 = 7.45 nm, field with e*F*r = kT: 0.012 MV/cm
  rms hop energy difference = 36.2 meV
  Coulomb gap / W = 0.075
  exp(-xi) = 3.4e-07, band-edge factor = 1.9e-28
T = 200 K: xi = 12.52, W = 215.8 meV, gamma*W = 0.216
  mean transported energy = 5.546 meV
  S, formula with 5/42 = -27.73 uV/K
  S, exponential density by quadrature = -27.76 uV/K
  S, network C held fixed = -16.4 uV/K
  longest hop a*xi/2 = 6.26 nm, field with e*F*r = kT: 0.028 MV/cm
  rms hop energy difference = 60.8 meV
  Coulomb gap / W = 0.045
  exp(-xi) = 3.6e-06, band-edge factor = 1.4e-14
fitted power of T in xi: -0.2497
fitted power of T in S from bond counting: 0.5006
Coulomb gap estimate: 9.65 meV (eps_r = 11.7)
optical phonon energy, rough: 64 meV
band-edge distance, rough: 0.55 eV
possible spin offset (k/e) ln 2: 59.7 uV/K in magnitude
OK
```
